# Energy drift from extrapolated SCF guesses in Born-Oppenheimer molecular dynamics, part 1

(Sections cited here and not found follow in the second part.)

**Q.** My group runs Born-Oppenheimer molecular dynamics to assign vibrational spectra. We stop the self-consistent-field (SCF) cycle after a few iterations and start it from a density extrapolated from earlier steps. The energy is variational, so its error should be tiny, yet the total energy drifts steadily. Where does the drift come from?

**A.** From the force, which lacks the variational protection of the energy. Take one nuclear coordinate $x$ with mass $M$ and one electronic variable $q$, for instance the amplitude of a charge-transfer mode, both measured from equilibrium. In atomic units, to second order,

$$E(x,q)=\tfrac12k_0x^2+\tfrac12aq^2-gxq,\qquad a>0 .$$

Self-consistency is $\partial E/\partial q=0$, which gives $q^*=gx/a$. Write $q=q^*+\delta q$ and complete the square, using $gx=aq^*$:

$$\tfrac12aq^2-aq^*q=\tfrac12a\,\delta q^2-\tfrac12aq^{*2}.$$

The last term is $-\tfrac12\kappa x^2$ with $\kappa=g^2/a$, so

$$E=\tfrac12kx^2+\tfrac12a\,\delta q^2,\qquad k=k_0-\kappa .$$

I assume $k>0$. I also assume that the force is the derivative at fixed $q$, evaluated at the $q$ where the SCF stopped, with no response correction:

$$F=-\frac{\partial E}{\partial x}\Big|_q=-k_0x+gq^*+g\,\delta q=-kx+g\,\delta q .$$

The energy error is quadratic in $\delta q$ and the force error is linear. The force error does work on the nucleus at the rate $g\,\delta q\,v$, with $v$ the velocity. If $\delta q$ has a component in phase with $v$, this work keeps its sign from cycle to cycle and accumulates.

**Q.** Why should the SCF error know anything about the velocity?

**A.** Because the guess is built from the past. Near $q^*$ a stationary SCF iteration is linear: it multiplies the error by a factor $\lambda$, with $|\lambda|<1$ if it converges. A fixed number $m$ of iterations multiplies it by $r=\lambda^m$. With time step $h$ and the guess $\sum_{j\ge1}c_jq_{n-j}$, the result at step $n$ obeys $q_n-q_n^*=r(\text{guess}-q^*_n)$, or

$$q_n=(1-r)\,q^*_n+r\sum_{j\ge1}c_j\,q_{n-j},\qquad \sum_jc_j=1 .$$

The sum rule makes the guess exact for a nucleus at rest. Take $c_1=1$, the previous step. Inserting the recursion into itself gives $q_n=(1-r)\sum_{j\ge0}r^jq^*_{n-j}$. For motion slow on the scale of the memory, $q^*_{n-j}\approx q_n^*-jh\dot q^*$. With $\sum r^j=1/(1-r)$ and $\sum jr^j=r/(1-r)^2$,

$$\delta q=-\tau\,\dot q^*,\qquad \tau=h\rho,\qquad \rho=\frac{r}{1-r}.$$

For $r>0$ the electrons lag by the time $\tau$. Since $\dot q^*=gv/a$, the force error is $g\,\delta q=-\kappa\tau v$, a viscous drag. It removes energy at the rate $\kappa\tau v^2$, and a weakly damped oscillator has $\langle Mv^2\rangle=E$, so

$$\frac{dE}{dt}=-\gamma E,\qquad \gamma=\frac{\kappa h\rho}{M}.$$

The friction vanishes for $r=0$ (converged SCF) and for $g=0$ (electrons that do not feel the coordinate), and it grows with $r$ while the lag $\tau$ is short compared with the vibrational period. As $r\to1$ the memory becomes long and the expansion fails; the full rate derived below then passes through a maximum and falls back to zero, because a frozen $q$ exerts no drag.

**Q.** That is a crude guess. How do you treat a general one?

**A.** The recursion is linear with constant coefficients, so it is solved by modes. Put $x_n\propto z^n$, hence $q^*_n\propto z^n$, and try $q_n=H(z)\,q_n^*$. Then $q_{n-j}=z^{-j}q_n$, and with $P(z)=\sum_jc_jz^{-j}$ the recursion reads $H=(1-r)+rPH$:

$$H=\frac{1-r}{1-rP},\qquad H-1=\frac{r(P-1)}{1-rP},\qquad g\,\delta q_n=\kappa(H-1)\,x_n .$$

For an undamped oscillation $z=e^{i\theta}$, where $\theta$ is the phase advance per step. Multiplying numerator and denominator of $H$ by $1-r\bar P$, whose imaginary part is $+r\operatorname{Im}P$, gives

$$\operatorname{Im}H=\frac{r(1-r)\operatorname{Im}P}{|1-rP|^2},\qquad \operatorname{Im}P=-\sum_jc_j\sin j\theta .$$

The real part of $H-1$ is in phase with $x$ and changes the frequency. The imaginary part is a quarter cycle off, which is the phase of the velocity.

**Q.** What has this to do with time reversal?

**A.** The nuclei move by the Verlet step $x_{n+1}-2x_n+x_{n-1}=h^2F_n/M$. A scheme is reversible if every solution read backwards, $n\to-n$, is again a solution. Reading backwards turns the mode $z^n$ into $(1/z)^n$. The left side of the Verlet step gives $z-2+1/z$, which is unchanged, so the force law must satisfy $H(1/z)=H(z)$. On the unit circle $1/z=\bar z$, and real $c_j$ give $H(\bar z)=\overline{H(z)}$. Reversibility for every nuclear frequency is therefore the condition $\operatorname{Im}H=0$ for all $\theta$, and for $0<|r|<1$ this means $\operatorname{Im}P=0$.

If $\sum|c_j|$ is finite, the sine series may be integrated term by term, and $\int_0^\pi\sin j\theta\,\sin l\theta\,d\theta=\frac\pi2\delta_{jl}$ gives

$$c_j=-\frac2\pi\int_0^\pi\operatorname{Im}P(e^{i\theta})\,\sin j\theta\,d\theta .$$

So $\operatorname{Im}P\equiv0$ forces every $c_j=0$, which contradicts $\sum c_j=1$. No guess of the form $\sum_jc_jq_{n-j}$ that obeys the sum rule and has finite or summably decaying memory is reversible for every nuclear frequency at $r\neq0$. With finite memory $\operatorname{Im}P$ is a nonzero trigonometric polynomial, so it vanishes only at isolated frequencies, possibly to a high order at $\theta=0$. An infinite summable memory can make it vanish on a whole band: take $-\operatorname{Im}P$ smooth, nonnegative and zero below some $\theta_0$, read off the $c_j$ from the integral above, and scale them to the sum rule. It still cannot vanish everywhere.

**Q.** What is the drift rate for a general guess, with the finite time step kept?

**A.** Insert the mode into the Verlet step:

$$z-2+\frac1z=-\frac{h^2}{M}\big[k-\kappa(H(z)-1)\big].$$

Write $z=e^{i\theta-\eta}=e^{i(\theta+i\eta)}$, so that $\eta>0$ means decay. Then $z+1/z=2\cos(\theta+i\eta)=2\cos\theta\cosh\eta-2i\sin\theta\sinh\eta$. The two parts of the equation are, exactly,

$$\sinh\eta=-\frac{h^2\kappa\operatorname{Im}H(z)}{2M\sin\theta},\qquad 2-2\cos\theta\cosh\eta=\frac{h^2}{M}\big[k-\kappa\operatorname{Re}(H-1)\big].$$

The energy is quadratic in the amplitude, so it goes as $e^{-2\eta n}=e^{-\gamma t}$ with $t=nh$ and $\gamma=2\eta/h$. The monitored energy also contains $\frac12a\,\delta q^2$, which scales with the same factor. Now assume a weak force error, $\kappa|H-1|\ll k$, so that $\eta\ll\theta$. Setting $\sinh\eta\approx\eta$, $\cosh\eta\approx1$ and evaluating $H$ on the circle,

$$\gamma=-\frac{h\kappa}{M}\,\frac{\operatorname{Im}H(e^{i\theta})}{\sin\theta}=\frac{h\kappa}{M}\,\frac{r(1-r)}{|1-rP|^2}\,\frac{\sum_jc_j\sin j\theta}{\sin\theta},$$

with $\theta$ from the real equation. For small steps $\theta\approx\omega h$, $\omega^2=k/M$. For $c_1=1$ the last factor is 1 and $|1-re^{-i\theta}|^2=1-2r\cos\theta+r^2\to(1-r)^2$, which returns $\kappa h\rho/M$.

The error of moving $H$ to the circle follows from $H(\theta+i\eta)\approx H(\theta)+i\eta H'(\theta)$, the prime meaning $d/d\theta$. This changes $\operatorname{Im}H$ by $\eta\operatorname{Re}H'$. Dividing by $\operatorname{Im}H=-2M\eta\sin\theta/(h^2\kappa)$, the exact rate is the formula times $1-h^2\kappa\operatorname{Re}H'/(2M\sin\theta)$ to leading order.

**Q.** Can I see the same rate as work done by the force error?

**A.** Yes. Take $x_n=A\cos n\theta$, the real part of $Ae^{in\theta}$. Then $g\,\delta q_n=\kappa A[\operatorname{Re}(H-1)\cos n\theta-\operatorname{Im}H\sin n\theta]$, and the Verlet velocity is $v_n=(x_{n+1}-x_{n-1})/2h=-A\sin\theta\sin n\theta/h$. Averaging with $\langle\sin^2\rangle=\frac12$ and $\langle\sin\cos\rangle=0$,

$$\langle g\,\delta q\,v\rangle=\frac{\kappa A^2\sin\theta\operatorname{Im}H}{2h},\qquad \langle Mv^2\rangle=\frac{MA^2\sin^2\theta}{2h^2}.$$

The ratio is $h\kappa\operatorname{Im}H/(M\sin\theta)=-\gamma$. The in-phase part of the error does no net work.

**Q.** We extrapolate with a polynomial through the last $K$ steps, and we see heating, not cooling. Does that contradict a friction?

**A.** It contradicts the word, not the formula: $\gamma$ has either sign. Let $\nabla q_n=q_n-q_{n-1}$. A polynomial of degree $K-1$ has $\nabla^Kq=0$, so extrapolating it means guess $=q_n-\nabla^Kq_n$, in which $q_n$ itself cancels. On a mode $\nabla=1-z^{-1}$, so $P=1-(1-z^{-1})^K$. On the circle $1-e^{-i\theta}=2i\sin(\theta/2)\,e^{-i\theta/2}=2\sin(\theta/2)\,e^{i(\pi-\theta)/2}$, and

$$-\operatorname{Im}P=\big(2\sin\tfrac\theta2\big)^K\sin\big[\tfrac K2(\pi-\theta)\big].$$

For small $\theta$, $P\to1$ and $|1-rP|^2\to(1-r)^2$, so $\gamma\to(\kappa h\rho/M)f_K$ with $f_K=-\operatorname{Im}P/\sin\theta$. The second sine is $\cos(\theta/2)$, $\sin\theta$, $-\cos(3\theta/2)$ and $-\sin2\theta$ for $K=1,2,3,4$, so

$$f_1=1,\qquad f_2\to\theta^2,\qquad f_3\to-\theta^2,\qquad f_4\to-2\theta^4,$$

with relative corrections of order $\theta^2$ in $\gamma$. For $r>0$ one and two points cool at every $0<\theta<\pi$; three points heat for $\theta<\pi/3$, where $\cos(3\theta/2)>0$, and four points heat for $\theta<\pi/2$, where $\sin2\theta>0$.

The signs can be read in time. To leading order $H-1=-\rho\nabla^K$, and Taylor expansion gives $\nabla=hD-\frac12h^2D^2+\dots$ with $D=d/dt$, so $\nabla^K=h^KD^K-\frac K2h^{K+1}D^{K+1}+\dots$ Only odd derivatives change sign under reversal, and on an oscillation $D^3x=-\omega^2v$, $D^5x=\omega^4v$. For $K=2$ the force error is $-\kappa\rho h^2\ddot x+\kappa\rho h^3D^3x$. The second term is the drag $-\kappa\rho h\theta^2v$. The first moves to the left side of Newton's equation as an added mass $\kappa\rho h^2$, which lowers the frequency you would assign. For $K=3$ the leading term $-\kappa\rho h^3D^3x=+\kappa\rho h\theta^2v$ pushes along the velocity. The neglected part of the denominator, $1-rP=(1-r)+r\nabla^K$, enters at order $D^{2K}$, which is even, and does not alter these leading odd terms. Going from two points to three makes the guess more accurate and leaves $|\gamma|$ the same at leading order.

A second source of sign is $r$. A mixer that overshoots has $\lambda<0$, and with odd $m$ it has $r<0$, which reverses every sign above.

**Q.** Then I would take $K$ large and push the drift down as a high power of $\theta$.

**A.** The SCF recursion then becomes unstable unless $r$ is small. At frozen $x$ the error has its own modes, the roots of $1-rP(z)=0$, and the steady response $H$ is reached only if all have $|z|<1$. With $w=1-1/z$ the equation is $(1-r)+rw^K=0$, or $w^K=-1/\rho$. The condition $|z|<1$ is $|1-w|>1$, that is $|w|^2>2\operatorname{Re}w$, or $|w|>2\cos(\arg w)$.

For $0<r<1$ the roots have $|w|=\rho^{-1/K}$ and arguments that are odd multiples of $\pi/K$, the worst being $\pi/K$. For $K\le2$ the cosine is not positive and all such $r$ are stable. For $K\ge3$ one needs $(1-r)/r>(2\cos\frac\pi K)^K$, so

$$r<\frac{1}{1+(2\cos\frac\pi K)^K},$$

which is $1/2$ for $K=3$ and $1/5$ for $K=4$. For $r<0$, $w^K=1/|\rho|$ has a positive real root, which must exceed 2: $(1+|r|)/|r|>2^K$, or $|r|<1/(2^K-1)$. These limits neglect the feedback through the nucleus, whose strength is $h^2\kappa/M$.

**Q.** Is there a better use of the same history?

**A.** Spend the coefficients on the odd terms. Expanding the sines, $-\operatorname{Im}P=\theta\sum jc_j-\frac{\theta^3}{6}\sum j^3c_j+\dots$ With three points impose $c_1+2c_2+3c_3=0$ and $c_1+8c_2+27c_3=0$. Their difference gives $c_2=-4c_3$, then $c_1=5c_3$, and the sum rule gives $2c_3=1$. The result $c=(\frac52,-2,\frac12)$ is the three-point predictor of the always stable predictor-corrector (ASPC) method. Using $\sin2\theta=2\sin\theta\cos\theta$ and $\sin3\theta=\sin\theta(4\cos^2\theta-1)$,

$$-\operatorname{Im}P=\sin\theta\,(2-4\cos\theta+2\cos^2\theta)=2\sin\theta\,(1-\cos\theta)^2,$$

so $f\to\theta^4/2$. A root of $1-rP$ can cross the circle only where $P=1/r$ is real, which is $\theta=0$ with $P=1$ and $\theta=\pi$ with $P=-5$. The roots sit at $z=0$ for $r\to0$, so the recursion is stable for $-\frac15<r<1$. At small $\theta$ the drift is smaller than with the three-point polynomial, since $|f|$ is $\theta^4/2$ instead of $\theta^2$. For $r>0$ it is a cooling at every frequency, so it is not removed.

This part has traced the drift to the component of the force error in phase with the velocity, and derived its rate, sign and stability limits for extrapolated guesses. What remains is to separate memory from loose convergence with two controls, test the rate numerically, extend it to many electronic modes and state where it fails.
